# Recoil, Doppler effect and natural width of the $^{57}$Fe 14.4 keV line: verification in Python

```python
"""57Fe 14.4 keV line: recoil energy, natural width, Doppler width, velocity scale.
Tests (numerical road against derived formula):
1 exact relativistic energy-momentum conservation vs E0 -/+ E_R + E0 vx/c
2 FWHM of the Fourier transform of a decaying amplitude vs hbar/tau
3 vx density from the 3D Maxwell speed law vs Gaussian sigma and FWHM
4 emission-absorption overlaps by quadrature vs closed forms
5 grid oscillator: recoil-free fraction and mean energy transfer
6 exact Doppler shift inverted for the velocity that equals Gamma
"""
import numpy as np
import mpmath as mp
from scipy.constants import c, hbar, e, k as kB, atomic_mass as u
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.linalg import eigh_tridiagonal
from scipy.special import voigt_profile

mp.mp.dps = 50
# chosen inputs (SI)
E0, M, tau, T = 14.4e3 * e, 57 * u, 141e-9, 300.0
hw, N_atoms = 25e-3 * e, 1e10
# derived formulas
ER = E0**2 / (2 * M * c**2)
Gam = hbar / tau
vth = np.sqrt(kB * T / M)
sig = E0 * vth / c
fwhm_D = 2 * np.sqrt(2 * np.log(2)) * sig
vGam = c * Gam / E0
kg = E0 / (hbar * c)
f_free = np.exp(-ER / hw)
ratio_rest = Gam**2 / (4 * ER**2 + Gam**2)
ratio_gas = np.sqrt(np.pi) * Gam / (2 * sig) * np.exp(-ER / (2 * kB * T))

def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)

# 1: exact kinematics, energies in eV
m0, e0, er = mp.mpf(M * c**2 / e), mp.mpf(E0 / e), mp.mpf(ER / e)
def photon(beta, cos, emit):
    g = 1 / mp.sqrt(1 - beta**2)
    mi, mf, s = (m0 + e0, m0, -1) if emit else (m0, m0 + e0, 1)
    p = g * mi * beta
    F = lambda E: g * mi + s * E - mp.sqrt(mf**2 + p**2 + E**2 + 2 * s * p * E * cos)
    return mp.findroot(F, (e0, e0 + 1))
worst = 0
for v in (0.0, vth, 2 * vth):
    b = mp.mpf(v / c)
    for cos in (-1, mp.mpf("0.3"), 1):
        for emit in (True, False):
            approx = e0 + (-er if emit else er) + e0 * b * cos
            res = abs(photon(b, cos, emit) - approx)
            # bound: size of the dropped terms, plus double rounding of E_R
            assert res < e0 * b**2 + 3 * er * b + 3 * er**2 / e0 + 1e-14 * er
            if v == vth:
                worst = max(worst, res)
gap = photon(mp.mpf(0), 1, False) - photon(mp.mpf(0), 1, True)
assert close(float(gap), 2 * ER / e, 1e-6)

# 2: spectrum of exp(-t/2tau), detuning d in neV, s = t/tau
def power(d):
    w = d * 1e-9 * e * tau / hbar
    re = quad(lambda s: np.exp(-s / 2) * np.cos(w * s), 0, 80, limit=400)[0]
    im = quad(lambda s: np.exp(-s / 2) * np.sin(w * s), 0, 80, limit=400)[0]
    return re**2 + im**2
Gam_num = 2 * brentq(lambda d: power(d) - power(0) / 2, 0.1, 20)
assert close(Gam_num, Gam / e * 1e9, 1e-7)

# 3: density of vx from isotropic speeds, p(vx) = int F(v)/(2v) dv over v > |vx|
speed = lambda v: v**2 * np.exp(-M * v**2 / (2 * kB * T))
vmax = 3000.0
Z = quad(speed, 0, vmax)[0]
pvx = lambda x: quad(lambda v: speed(v) / (2 * v * Z), x, vmax)[0]
sig_num = E0 / c * np.sqrt(2 * quad(lambda x: x**2 * pvx(x), 0, vmax)[0])
fwhm_num = 2 * E0 / c * brentq(lambda x: pvx(x) - pvx(0) / 2, 10, 1000)
half_e = E0 / c * brentq(lambda x: pvx(x) - pvx(0) / np.e, 10, 1000)
assert close(sig_num, sig, 1e-6) and close(fwhm_num, fwhm_D, 1e-6)
assert close(half_e, 2 * np.sqrt(ER * kB * T), 1e-6)

# 4: overlaps; Lorentzians in units of Gamma, integrand symmetric about D/2
mp.mp.dps = 25
L = lambda x: (1 / (2 * mp.pi)) / (x**2 + mp.mpf(1) / 4)
def overlap(D):
    pts = [-mp.inf] + [-mp.mpf(10)**j for j in range(8, -2, -1)] + [0]
    pts += [mp.mpf(10)**j for j in range(-1, 8) if 10**j < D / 2]
    if D > 0:
        pts.append(mp.mpf(D) / 2)
    return float(2 * mp.quad(lambda x: L(x) * L(x - D), pts))
S0 = overlap(0)
assert close(S0, 1 / np.pi, 1e-8)
assert close(overlap(1.0), S0 / 2, 1e-8)          # half height at Gamma: FWHM 2 Gamma
assert close(overlap(2 * ER / Gam) / S0, ratio_rest, 1e-7)
G = lambda x: np.exp(-x**2 / 2) / np.sqrt(2 * np.pi)   # units of sigma
a = ER / sig
Sg = quad(lambda x: G(x + a) * G(x - a), -12, 12)[0]
assert close(Sg / sig / (S0 / Gam), ratio_gas, 1e-7)
# natural width kept (Voigt): change is of order Gamma/sigma
assert close(voigt_profile(2 * a, np.sqrt(2), Gam / sig), Sg, 1e-5)

# 5: oscillator on a grid, x in units of sqrt(hbar/(M w)); grid error O(h^2)
ell = hbar / np.sqrt(M * hw)
x = np.linspace(-9, 9, 1801)
h = x[1] - x[0]
En, V = eigh_tridiagonal(1 / h**2 + x**2 / 2, -np.ones(len(x) - 1) / (2 * h**2),
                         select="i", select_range=(0, 14))
P = np.abs(V.T @ (np.exp(-1j * kg * ell * x) * V[:, 0]))**2
assert close(P.sum(), 1, 1e-8) and close(P[0], f_free, 1e-4)
assert close(P @ (En - En[0]) * hw, ER, 1e-4)

# 6: exact longitudinal Doppler shift equal to Gamma, w in mm/s
mp.mp.dps = 50
shift = lambda w: mp.sqrt((1 + w / (1000 * mp.mpf(c))) / (1 - w / (1000 * mp.mpf(c)))) - 1
v_num = mp.findroot(lambda w: shift(w) * e0 * 1e9 - mp.mpf(Gam_num), (0.05, 0.2))
assert close(float(v_num), vGam * 1e3, 1e-7)

rows = [
 ("hbar", hbar, "J s"), ("c", c, "m/s"), ("k_B", kB, "J/K"), ("1 eV", e, "J"), ("1 u", u, "kg"),
 ("input E0", E0 / e, "eV"), ("E0", E0, "J"), ("input M = 57 u", M, "kg"),
 ("M c^2", M * c**2, "J"), ("M c^2", M * c**2 / e / 1e9, "GeV"),
 ("input tau", tau * 1e9, "ns"), ("half-life tau ln2", tau * np.log(2) * 1e9, "ns"),
 ("input T", T, "K"), ("k_B T", kB * T, "J"), ("k_B T", kB * T / e * 1e3, "meV"),
 ("photon momentum E0/c", E0 / c, "kg m/s"), ("wave number k", kg, "1/m"),
 ("recoil speed E0/(Mc)", E0 / (M * c), "m/s"),
 ("E_R", ER, "J"), ("E_R", ER / e * 1e3, "meV"), ("2 E_R", 2 * ER / e * 1e3, "meV"),
 ("Gamma", Gam, "J"), ("Gamma", Gam / e * 1e9, "neV"), ("Gamma from Fourier test", Gam_num, "neV"),
 ("Gamma/h", Gam / (2 * np.pi * hbar) / 1e6, "MHz"), ("Q = E0/Gamma", E0 / Gam, ""),
 ("rms vx", vth, "m/s"), ("rms vx / c", vth / c, ""),
 ("Doppler sigma", sig, "J"), ("Doppler sigma", sig / e * 1e3, "meV"),
 ("Doppler 1/e half width", half_e / e * 1e3, "meV"), ("Doppler FWHM", fwhm_D / e * 1e3, "meV"),
 ("dropped E0 kT/(Mc^2)", E0 * (vth / c)**2 / e * 1e9, "neV"),
 ("dropped E_R vx/c", ER * vth / c / e * 1e9, "neV"), ("dropped E_R^2/E0", ER**2 / E0 / e * 1e9, "neV"),
 ("largest residual at v = rms vx", float(worst) * 1e9, "neV"),
 ("E_R/Gamma", ER / Gam, ""), ("sigma/Gamma", sig / Gam, ""), ("FWHM_D/Gamma", fwhm_D / Gam, ""),
 ("sigma/E_R", sig / ER, ""), ("T where sigma = E_R", ER / (2 * kB), "K"),
 ("overlap ratio, atoms at rest", ratio_rest, ""),
 ("exp(-E_R/2kT)", np.exp(-ER / (2 * kB * T)), ""), ("overlap ratio, gas at T", ratio_gas, ""),
 ("input N", N_atoms, "atoms"), ("E_R/N", ER / N_atoms / e * 1e9, "neV"),
 ("input hbar omega", hw / e * 1e3, "meV"), ("rms x, ground state", ell / np.sqrt(2) * 1e12, "pm"),
 ("E_R/(hbar omega)", ER / hw, ""), ("f formula", f_free, ""), ("f grid", P[0], ""),
 ("shift per 1 mm/s", E0 * 1e-3 / c / e * 1e9, "neV"),
 ("v_Gamma", vGam * 1e3, "mm/s"), ("2 v_Gamma", 2 * vGam * 1e3, "mm/s"),
 ("c E_R/E0", c * ER / E0, "m/s"), ("c FWHM_D/E0", c * fwhm_D / E0, "m/s"),
]
for name, val, unit in rows:
    print(f"{name} = {val:.5g} {unit}")
print("ALL CHECKS PASSED")
```

Printed output:

```
hbar = 1.0546e-34 J s
c = 2.9979e+08 m/s
k_B = 1.3806e-23 J/K
1 eV = 1.6022e-19 J
1 u = 1.6605e-27 kg
input E0 = 14400 eV
E0 = 2.3071e-15 J
input M = 57 u = 9.4651e-26 kg
M c^2 = 8.5068e-09 J
M c^2 = 53.095 GeV
input tau = 141 ns
half-life tau ln2 = 97.734 ns
input T = 300 K
k_B T = 4.1419e-21 J
k_B T = 25.852 meV
photon momentum E0/c = 7.6958e-24 kg m/s
wave number k = 7.2975e+10 1/m
recoil speed E0/(Mc) = 81.307 m/s
E_R = 3.1286e-22 J
E_R = 1.9527 meV
2 E_R = 3.9054 meV
Gamma = 7.4792e-28 J
Gamma = 4.6682 neV
Gamma from Fourier test = 4.6682 neV
Gamma/h = 1.1288 MHz
Q = E0/Gamma = 3.0847e+12 
rms vx = 209.19 m/s
rms vx / c = 6.9778e-07 
Doppler sigma = 1.6099e-21 J
Doppler sigma = 10.048 meV
Doppler 1/e half width = 14.21 meV
Doppler FWHM = 23.661 meV
dropped E0 kT/(Mc^2) = 7.0114 neV
dropped E_R vx/c = 1.3626 neV
dropped E_R^2/E0 = 0.2648 neV
largest residual at v = rms vx = 5.3978 neV
E_R/Gamma = 4.1831e+05 
sigma/Gamma = 2.1525e+06 
FWHM_D/Gamma = 5.0687e+06 
sigma/E_R = 5.1457 
T where sigma = E_R = 11.33 K
overlap ratio, atoms at rest = 1.4287e-12 
exp(-E_R/2kT) = 0.96294 
overlap ratio, gas at T = 3.9647e-07 
input N = 1e+10 atoms
E_R/N = 0.00019527 neV
input hbar omega = 25 meV
rms x, ground state = 3.8298 pm
E_R/(hbar omega) = 0.078109 
f formula = 0.92486 
f grid = 0.92486 
shift per 1 mm/s = 48.033 neV
v_Gamma = 0.097186 mm/s
2 v_Gamma = 0.19437 mm/s
c E_R/E0 = 40.654 m/s
c FWHM_D/E0 = 492.6 m/s
ALL CHECKS PASSED
```
